# Fragment lines and Auger Doppler splitting in ultrafast dissociation

## Statement

A molecule is core-excited by linearly polarised light onto a repulsive curve. It breaks into a core-excited fragment A and a rest group B. Let $\tau$ be the core-hole lifetime, $t_d$ the dissociation time, $v$ the final speed of A, and $\hbar k_0$ the momentum of the Auger electron in the rest frame of A. Under the premises listed below:

1. **Weight.** The fraction of core holes that decay after dissociation is
$$f=e^{-t_d/\tau}.$$
2. **No dispersion.** These decays form a line centred at a kinetic energy $\varepsilon_0$ that does not depend on the photon energy $\hbar\omega$.
3. **Doppler shift.** An electron detected with wave vector $\mathbf k$ from a fragment of velocity $\mathbf v$ is shifted by $\hbar\mathbf k\cdot\mathbf v$, to first order in the ratio of fragment speed to electron speed.
4. **Splitting.** Let $\Theta$ be the angle between detector and polarisation, $\Delta=\hbar k_0v$, and $c$ the shift divided by $\Delta$. Before lifetime broadening, $c$ has the density
$$g_\Theta(c)=\tfrac34\left[\sin^2\Theta+(3\cos^2\Theta-1)\,c^2\right],\qquad -1\le c\le1 .$$
Along the polarisation this is $\tfrac32c^2$, a doublet peaked at $\pm\Delta$. Across it this is $\tfrac34(1-c^2)$, a single peak at zero shift.

## Premises and conventions

**Excitation.** The molecules are initially at rest and randomly oriented. One photon is absorbed in the electric-dipole approximation, and its momentum is omitted. The transition dipole is parallel to the bond that breaks. The unit vector $\mathbf n$ points from B to A, $\mathbf e$ is the polarisation, and $\mathbf d$ points to the detector, so $\cos\Theta=\mathbf e\cdot\mathbf d$.

**Nuclear motion.** B is a rigid mass. The separation $R$ moves classically, without rotation, on the curve
$$V(R)=V_\infty+B_0e^{-R/a},\qquad B_0>0 .$$
With initial energy $E_g$, the total energy is $E=E_g+\hbar\omega>V_\infty$. The motion starts at rest at the turning point $R_i$, where $V(R_i)=E$.

**Decay.** The decay rate $1/\tau$ is constant along the path, and $\Gamma=\hbar/\tau$.

**Dissociation time.** The energy release is $D=E-V_\infty$. The time $t_d$ is reached when the remaining potential energy $V-V_\infty$ has fallen to a chosen fraction $\eta$ of $D$. After $t_d$, A is treated as an isolated emitter with its final velocity $\mathbf v=v\mathbf n$.

**Emission.** One atomic transition is considered. The electron is nonrelativistic, with mass $m$. Emission is isotropic in the rest frame of A, and scattering by B is left out. Different directions $\mathbf n$ contribute as intensities. The ratio $w=v/u_0$ is small, where $u_0=\hbar k_0/m$; energy shifts are kept to first order in $w$ and intensities to zeroth order.

## Proof

### Step 1: motion and dissociation time

Put $x=R-R_i$. Since $B_0e^{-R_i/a}=D$, energy conservation for the reduced mass $\mu=M_AM_B/(M_A+M_B)$ reads
$$\tfrac12\mu\dot x^2+De^{-x/a}=D .$$
The final relative speed is therefore $v_r=\sqrt{2D/\mu}$. The solution with $x(0)=0$ and $\dot x(0)=0$ is
$$x(t)=2a\ln\cosh\frac{v_rt}{2a}.$$
Indeed, this gives $\dot x=v_r\tanh(v_rt/2a)$ and $e^{-x/a}=\operatorname{sech}^2(v_rt/2a)$, and the two energy terms add to $D$. It also obeys Newton's equation $\mu\ddot x=(D/a)e^{-x/a}$, which fixes the motion away from the turning point.

The definition of $t_d$ is $\operatorname{sech}^2(v_rt_d/2a)=\eta$, hence
$$t_d=\frac{2a}{v_r}\,\operatorname{arcosh}\frac1{\sqrt\eta}.$$
At this time the relative speed is $\sqrt{1-\eta}\,v_r$. Replacing the later speeds by $v_r$ thus changes each of them by at most the fraction $1-\sqrt{1-\eta}$ of $v_r$.

The centre of mass is at rest, so the momenta of A and B are opposite and equal in size. The speed of A is
$$v=\frac{M_B}{M_A+M_B}v_r=\sqrt{\frac{2DM_B}{M_A(M_A+M_B)}} .$$

### Step 2: weight of the fragment line

The number of surviving core holes obeys $\dot N=-N/\tau$. The probability density of the decay time is therefore $e^{-t/\tau}/\tau$, and
$$f=\int_{t_d}^{\infty}\frac{e^{-t/\tau}}{\tau}\,dt=e^{-t_d/\tau}.$$
The choice of $\eta$ enters $f$ through $t_d$.

### Step 3: absence of dispersion

After separation, the total energy before Auger decay is $V_\infty+D$. Since $V_\infty$ is fixed, a change $\delta(\hbar\omega)$ gives
$$\delta D=\delta(\hbar\omega).$$
The extra photon energy goes into the relative motion of the fragments.

Let $W$ be the internal energy of core-excited A minus that of the final ion A$^+$. Both are levels of an isolated fragment, so $W$ is independent of $\hbar\omega$. In the rest frame of A the electron and the ion, of mass $M_+$, leave with opposite momenta of size $p=\hbar k_0$:
$$W=\frac{p^2}{2m}+\frac{p^2}{2M_+},\qquad
\varepsilon_0=\frac{p^2}{2m}=\frac{W}{1+m/M_+}.$$
Thus $\varepsilon_0$ is independent of $\hbar\omega$.

For comparison, let the decay leave an unbroken molecular ion in a bound level $E_b$. With ionic recoil omitted, the electron has $\varepsilon=E_g+\hbar\omega-E_b$. That line moves with unit slope in $\hbar\omega$, whereas the centre of the fragment line has zero slope.

### Step 4: Doppler shift

Let $\mathbf u$ be the electron velocity in the laboratory. Its velocity in the rest frame of A is $\mathbf u-\mathbf v$, with length $u_0$. Therefore
$$\varepsilon_0=\tfrac12m|\mathbf u-\mathbf v|^2
=\varepsilon-m\mathbf u\cdot\mathbf v+\tfrac12mv^2 .$$
With $\hbar\mathbf k=m\mathbf u$ this becomes
$$\varepsilon=\varepsilon_0+\hbar\mathbf k\cdot\mathbf v-\tfrac12mv^2 .$$

To express the shift through $k_0$, set $c=\mathbf n\cdot\mathbf d$. Solving the quadratic equation for $u=|\mathbf u|$ and taking the positive root gives
$$\frac u{u_0}=wc+\sqrt{1-w^2(1-c^2)} .$$
Squaring and expanding,
$$\frac{\varepsilon}{\varepsilon_0}=1+2wc+w^2(2c^2-1)+O(w^3).$$
Because $2w\varepsilon_0=mu_0v=\hbar k_0v$, the first-order result is
$$\varepsilon-\varepsilon_0=\Delta c,\qquad \Delta=\hbar k_0v=\sqrt{2m\varepsilon_0}\,v .$$
A fragment that moves towards the detector has $c>0$ and raises the electron energy.

The change of frame also alters the intensity per solid angle. The isotropic velocity density in the laboratory is $\delta(|\mathbf u-\mathbf v|-u_0)/(4\pi u_0^2)$. Integration with $u^2du$ at fixed direction gives, relative to $1/4\pi$, the factor
$$J=\frac{(u/u_0)^2}{\sqrt{1-w^2(1-c^2)}}=1+2wc+O(w^2).$$
At zeroth order $J=1$, so the distribution of $c$ follows from the orientation of the bonds.

### Step 5: distribution of the shifts

The excitation probability is proportional to $(\mathbf n\cdot\mathbf e)^2$. The average of this square over the sphere is $1/3$, so the normalised density per solid angle is
$$P(\mathbf n)=\frac3{4\pi}(\mathbf n\cdot\mathbf e)^2 .$$

Take $\mathbf d$ as polar axis and let $\phi$ be the azimuth of $\mathbf n$ measured from the plane of $\mathbf d$ and $\mathbf e$. Then
$$\mathbf n\cdot\mathbf e=c\cos\Theta+\sqrt{1-c^2}\,\sin\Theta\cos\phi .$$
The solid-angle element is $dc\,d\phi$. On integration over $\phi$ the cross term vanishes and $\cos^2\phi$ contributes $\pi$:
$$g_\Theta(c)=\frac3{4\pi}\left[2\pi c^2\cos^2\Theta+\pi(1-c^2)\sin^2\Theta\right].$$
Collecting powers of $c$ gives the density in the Statement. Its integral from $-1$ to $1$ is 1.

The coefficient of $c^2$ determines the shape:

- For $\cos^2\Theta>1/3$ the density is largest at the edges $c=\pm1$.
- For $\cos^2\Theta=1/3$ it is flat.
- For $\cos^2\Theta<1/3$ it is largest at $c=0$.

This proves the splitting. Since $g_\Theta$ is even in $c$, the mean energy is $\varepsilon_0$ at every $\Theta$, to the order kept.

### Step 6: lifetime broadening

For one direction $\mathbf n$, let $q=\varepsilon-\varepsilon_0-\Delta c$. The fragment line is defined by the part of the emission amplitude that arises after $t_d$. This amplitude decays as $e^{-t/2\tau}$, because its square follows the decay law:
$$A(q)=\frac1{\sqrt{2\pi\hbar\tau}}\int_{t_d}^{\infty}e^{-t/2\tau+iqt/\hbar}\,dt .$$
The integral is elementary, and its squared modulus is
$$|A(q)|^2=e^{-t_d/\tau}\,\frac{\Gamma/2\pi}{q^2+\Gamma^2/4}.$$
This is a Lorentzian of full width $\Gamma$ at half maximum. Its area is the weight $f$ from Step 2.

Now set $y=(\varepsilon-\varepsilon_0)/\Delta$ and $\gamma=\Gamma/(2\Delta)$. Adding the intensities of all directions gives the spectrum per unit energy
$$S_\Theta=\frac f\Delta\int_{-1}^{1}g_\Theta(c)\,\frac{\gamma/\pi}{(y-c)^2+\gamma^2}\,dc .$$
Define
$$J_0=\arctan\frac{1-y}\gamma+\arctan\frac{1+y}\gamma,\qquad
L_1=\frac12\ln\frac{(1-y)^2+\gamma^2}{(1+y)^2+\gamma^2}.$$
Writing $c^2=(c-y)^2+2y(c-y)+y^2$ and integrating term by term yields
$$S_\Theta=\frac{3f}{4\Delta}\left[\sin^2\Theta\,I_0+(3\cos^2\Theta-1)I_2\right],$$
$$I_0=\frac{J_0}\pi,\qquad
I_2=\frac1\pi\left[2\gamma+2\gamma yL_1+(y^2-\gamma^2)J_0\right].$$

### Step 7: survival of the doublet

Along the polarisation, $S_0=3fI_2/(2\Delta)$. This function is even in $y$. Its centre is a local minimum if its second derivative there is positive. Differentiation gives
$$\left.\frac{\partial^2I_2}{\partial y^2}\right|_{y=0}=\frac4\pi h(\gamma),\qquad
h(\gamma)=\arctan\frac1\gamma-\frac{2\gamma+\gamma^3}{(1+\gamma^2)^2}.$$
Furthermore,
$$h'(\gamma)=-\frac{3-\gamma^2}{(1+\gamma^2)^3}.$$
The function $h$ starts at $\pi/2$ for $\gamma\to0$, falls until $\gamma=\sqrt3$, then rises and tends to zero at infinity. It is therefore negative from $\sqrt3$ onwards and has a single zero $\gamma_c$, at $\gamma_c=$ 1.21. The central dip survives lifetime broadening for
$$\frac{\Gamma}{2\Delta}<\gamma_c .$$

Across the polarisation, both $\tfrac34(1-c^2)$ and the Lorentzian are symmetric with a single peak. By Wintner's theorem their convolution is also symmetric with a single peak, so the line stays single for every $\Gamma$.

## Numerical illustration: a CF$_4$ process-gas model

The model represents F 1s to $\sigma^*$ excitation of CF$_4$. The excitation is assumed to be localised on one C–F bond, with its dipole along that bond, and to lead to a core-excited F atom and a rigid CF$_3$ group. In a randomly oriented gas the four bonds have the same distribution $P(\mathbf n)$, so the sum of their intensities keeps the line shape.

The masses are $M_A=$ 18.998 amu for F and $M_B=$ 69.005 amu for CF$_3$, the latter with 12.011 amu for carbon. The other inputs are assumed parameters of the model:

| Assumed parameter | Value |
|---|---|
| energy release $D$ | 4 eV |
| range $a$ of the repulsion | 0.15 Å |
| residual fraction $\eta$ | 0.1 |
| lifetime width $\Gamma$ | 0.2 eV |
| electron energy $\varepsilon_0$ | 650 eV |

**Weight.** The relative speed is $v_r=$ 7.20 km/s and the dissociation time is $t_d=$ 7.58 fs. The lifetime is $\tau=\hbar/\Gamma=$ 3.29 fs. The fraction of core holes that decay in the separated fragment is
$$f=e^{-t_d/\tau}=0.100.$$

**Doppler shift.** The F atom leaves with $v=$ 5.64 km/s, and the electron speed is $u_0=$ 1.51 × 10⁴ km/s. Their ratio is $w=$ 3.73 × 10⁻⁴. The maximum first-order shift is
$$\Delta=\sqrt{2m\varepsilon_0}\,v=0.485\ \text{eV}.$$

**Along the polarisation.** Before broadening, the two peaks lie at $\pm\Delta$, a separation of 0.971 eV. The broadening parameter is $\gamma=$ 0.206, below $\gamma_c$, so the doublet survives. Maximising $I_2$ puts the broadened peaks at $\pm$0.401 eV, inside the unbroadened positions. The intensity at the centre is 0.260 of that at the peaks.

**Across the polarisation.** The same fragments give one peak, at $\varepsilon_0=$ 650 eV.

**Change of photon energy.** Let $\hbar\omega$ rise by an assumed 0.5 eV. A line with a fixed bound final level moves up by the same 0.5 eV. The fragment line stays centred at 650 eV, while the release grows to 4.50 eV and $\Delta$ grows to 0.515 eV. The dissociation time falls to 7.15 fs, and the weight $f$ rises to 0.114.